# Electron count and nuclear repulsion in HfCl4 with a hafnium core potential

**Question**

I am setting up a calculation on a single HfCl₄ molecule, the precursor used in atomic layer deposition of HfO₂. Hafnium has an effective core potential (ECP) that replaces 60 electrons. Chlorine has no core potential. The exercise asks me to show that the neutral molecule has 80 explicit electrons, and that the nuclear repulsion must be computed with charge 12 on hafnium instead of 72.

I can subtract 60 from the electron count. What I don't understand is the second part. The core potential removes *electrons*, and the hafnium nucleus still has 72 protons. Two nuclei repel each other through their protons, so why should the repulsion between Hf and Cl change? With a bond length of 0.23 nm I get about 1371 hartree by hand using 72, while the quantum-chemistry code reports about 432 hartree. And if the difference is just a constant, does it matter?

**Answer**

The protons do still repel with charge 72. But the 60 removed electrons also attracted the chlorine nuclei, and that attraction has to be kept somewhere. It is kept in the term called "nuclear repulsion", which therefore describes the repulsion between chlorine nuclei and a hafnium *ion core*. I use Hartree atomic units in the derivation, so that two charges $q_1$ and $q_2$ at distance $R$ have energy $q_1q_2/R$.

**Counting the electrons**

A filled shell of principal quantum number $n$ holds $2n^2$ electrons. The 60-electron core of hafnium consists of the shells $n=1$ to $4$, including $4f^{14}$:

$$2+8+18+32=60 .$$

Hafnium keeps $72-60=12$ electrons, which in the free atom are $5s^2\,5p^6\,5d^2\,6s^2$. Each chlorine keeps all 17. The neutral molecule therefore has

$$N=12+4\cdot 17=12+68=80$$

explicit electrons, against $72+68=140$ without the core potential. The bonds redistribute electrons between the atoms, but this does not alter the total.

The same count follows from charge balance. If $Z_A^{\rm eff}$ is the nuclear charge of atom $A$ minus its removed electrons, a molecule of total charge $q$ has

$$N=\sum_A Z_A^{\rm eff}-q .$$

Here the sum is $12+4\cdot17=80$ and $q=0$. The cation HfCl₄⁺ would have 79 explicit electrons.

**What a chlorine nucleus feels**

Put the hafnium nucleus at the origin and one chlorine nucleus at distance $R$. Let $\rho_c(r)$ be the number density of the 60 core electrons. I assume that this core is a closed-shell sphere and that it is frozen, meaning that it keeps its shape when the molecule forms. The energy of the chlorine nucleus with the hafnium nucleus *and* its core is

$$E(R)=17\left[\frac{72}{R}-\int\frac{\rho_c(r)}{|\mathbf R-\mathbf r|}\,d^3r\right].$$

The first term is the proton repulsion you had in mind. The second is negative because electrons attract the chlorine nucleus.

Since $\rho_c$ depends on $r$ alone, we can average $1/|\mathbf R-\mathbf r|$ over the directions of $\mathbf r$. With $u$ the cosine of the angle between $\mathbf r$ and $\mathbf R$,

$$\frac12\int_{-1}^{1}\frac{du}{\sqrt{r^2+R^2-2rRu}}
=\frac12\left[-\frac{\sqrt{r^2+R^2-2rRu}}{rR}\right]_{-1}^{1}
=\frac{(r+R)-|r-R|}{2rR}.$$

For $r<R$ the numerator is $2r$ and the average is $1/R$. For $r>R$ the numerator is $2R$ and the average is $1/r$. So core charge inside the radius $R$ acts as if it sat at the hafnium nucleus, and charge outside acts more weakly.

Let $Q=\int_{r>R}\rho_c\,d^3r$ be the number of core electrons beyond $R$. Then $60-Q$ lie inside, and

$$\frac{E(R)}{17}=\frac{72}{R}-\frac{60-Q}{R}-\int_{r>R}\frac{\rho_c}{r}\,d^3r
=\frac{12}{R}+\int_{r>R}\rho_c\left(\frac1R-\frac1r\right)d^3r .$$

Taking out a factor $1/R$ gives

$$E(R)=\frac{17\,(12+\delta)}{R},\qquad
\delta=\int_{r>R}\rho_c(r)\left(1-\frac Rr\right)d^3r .$$

The factor in brackets lies between 0 and 1, so $0\le\delta\le Q$. When the core is compact compared with the bond, $\delta$ is negligible and the energy is $12\cdot17/R$.

The "missing" repulsion $60\cdot17/R$ has thus been cancelled by an attraction of the same size. In an all-electron calculation you would use 72 in the repulsion, and the 60 core electrons would supply that attraction explicitly. With the ECP they are absent, so using 72 keeps one half of a cancelling pair and drops the other.

**Is the core really that compact?**

This can be checked without an ECP. I solved an all-electron, spherical Hf atom with local exchange and a scalar relativistic kinetic operator (ZORA), then integrated the potential of its 60 core electrons directly over angles, without using the average derived above. At the chlorine distance of 0.23 nm the nucleus plus core acts as a charge of 12.00003. Between $3\times10^{-4}$ and $4\times10^{-4}$ of an electron lies beyond that distance; this tail count shifts by about 5% with the radial basis or grid.

With $\delta\approx3\times10^{-5}$, the neglected energy for the four chlorine nuclei is $4\cdot17\,\delta/R$, about 0.012 eV. The nonrelativistic atom gives 0.003 eV, so relativity extends the core tail in this model. These are estimates of size, since the tail depends on the treatment of exchange. They are also not the net error of the ECP calculation, because the chlorine electrons feel the same core tail with the opposite sign, and I have not computed their part.

**The electrons must see the same charge**

The ECP acts on each explicit electron as

$$V_{\rm Hf}=-\frac{12}{r}+\Delta U ,$$

where $\Delta U$ is short-ranged and depends on the electron's angular momentum about hafnium. It stands for what happens inside the core: incomplete screening, exchange with core electrons, and the exclusion of valence electrons from occupied core orbitals. It can also include effects of relativity on the valence electrons. Outside the core, $-12/r$ remains.

For the ECP used below, the expectation value of $\Delta U$ in a chlorine 1s basis function is below $10^{-14}$ eV in magnitude, which is numerically zero. For the hafnium basis function with the largest value, it is about 17,000 eV in magnitude. This is a property of one tight basis function, not a contribution to the molecular energy, but it shows that $\Delta U$ acts close to hafnium. A diffuse chlorine valence function still feels it a little, because its tail reaches that region.

The energy of the core electrons with each other and with their own nucleus is also missing. For a frozen core it does not depend on the positions of the chlorines, so dropping it shifts the zero of energy. For this reason a total energy obtained with an ECP cannot be compared directly with an all-electron one.

**The repulsion of the whole molecule**

For a tetrahedral molecule with bond length $R$, there are four Hf–Cl pairs and six Cl–Cl pairs. The unit vectors along the four bonds add to zero. Taking the scalar product of that sum with one of them gives $1+3\cos\theta=0$, so $\cos\theta=-1/3$. The Cl–Cl distance $d$ then follows from

$$d^2=R^2+R^2-2R^2\cos\theta=\frac83R^2 .$$

The repulsion is

$$E_{nn}=\frac{4\cdot12\cdot17}{R}+\frac{6\cdot17^2}{R\sqrt{8/3}}
=\frac{816}{R}+\frac{1734}{R\sqrt{8/3}} .$$

Your bond length of 0.23 nm is 4.3464 bohr, so

$$E_{nn}=\frac{816}{4.3464}+\frac{1734}{7.0976}=187.74+244.31=432.05\ \text{hartree},$$

or 11,757 eV. This is the value your code reports. With 72 on hafnium, the first numerator becomes $4\cdot72\cdot17=4896$ and the total is 1370.8 hartree, which is your hand result. The difference is

$$\Delta E=\frac{4\cdot60\cdot17}{R}=\frac{4080}{4.3464}=938.7\ \text{hartree}\approx25{,}544\ \text{eV}.$$

**Why it is not a harmless constant**

At one fixed geometry, $\Delta E$ is a constant as far as the electrons are concerned, and the orbitals do not change. But it depends on $R$. When all four bonds stretch together, it adds the force

$$-\frac{d\,\Delta E}{dR}=\frac{4080}{R^2}>0,$$

which pushes the chlorines outwards. At 0.23 nm this is $25{,}544/0.23\approx111{,}000$ eV/nm for the collective stretch. Each chlorine feels a quarter of it, $1020/R^2$, or about 27,800 eV/nm along its bond.

The table shows restricted Hartree–Fock energies with the def2-SVP basis and its 60-electron ECP on hafnium, relative to the value at 0.23 nm. Between the two columns only the hafnium charge in the nuclear repulsion changes; the electronic energy is the same.

| Bond length (nm) | Charge 12 (eV) | Charge 72 (eV) |
|---|---:|---:|
| 0.20 | 7.5 | 3839 |
| 0.23 | 0 | 0 |
| 0.26 | 1.7 | −2946 |

With charge 12 the middle point is lowest, so there is a minimum between 0.20 and 0.26 nm. With charge 72 the energy falls from each point to the next, and a geometry optimization started here would drive the molecule apart. This level of theory omits electron correlation and spin–orbit coupling, and the basis is small, so I would not read an accurate bond length from three points. The charge-12 entries were not tested against a larger basis and should be read as sizes; the difference between the columns is the change in $4080/R$ and does not depend on the basis. The contrast between the columns is far larger than such refinements could plausibly remove.

**The limit of large separation**

Take a neutral hafnium atom and a neutral chlorine atom at a large distance $D$. Their leading electrostatic terms are, in order, nucleus–nucleus, Hf core with Cl electrons, Hf electrons with Cl nucleus, and electrons with electrons:

$$\frac{12\cdot17-12\cdot17-12\cdot17+12\cdot17}{D}=0 .$$

That is what two neutral atoms require. If you put 72 in the first term alone, $60\cdot17/D$ is left over, a long-range repulsion between neutral objects. In the atomic calculation above, the 12 outer electrons cancel the core charge of 12 up to a residue of about $10^{-7}$ of an elementary charge at 1 nm.

The molecule shows the same thing. The potential of the 80 Hartree–Fock electrons and the nuclear charges, taken 5 nm away, corresponds to a net charge of zero to within 0.0001 with 12 on hafnium. With 72 it corresponds to 60 to the same accuracy, so those charges do not describe a neutral molecule.

Nor does it help to use 72 in the electron–nucleus attraction as well. The 80 electrons would then move around nuclei of total charge 140, giving a system of charge $+60$, while $\Delta U$ was constructed to accompany $-12/r$.

**If chlorine also had a core potential**

Suppose atoms $A$ and $B$ have $n_A$ and $n_B$ electrons removed, in compact cores that do not overlap. The terms are now nucleus–nucleus, two core–nucleus attractions, and core–core repulsion:

$$\frac{Z_AZ_B-n_AZ_B-Z_An_B+n_An_B}{R}=\frac{(Z_A-n_A)(Z_B-n_B)}{R}.$$

Each atom enters with its own reduced charge. With a 10-electron core on every chlorine, you would use 12 and 7, and the molecule would have $12+4\cdot7=40$ explicit electrons. In your calculation $n_{\rm Cl}=0$, so chlorine keeps 17. With no core potentials at all, the formula returns to $Z_AZ_B/R$ and your original 72 is right.

**When the replacement fails**

The point charge 12 relies on a compact, spherical, frozen core. It becomes inaccurate if another nucleus comes close enough to enter the core, or if two large cores overlap; then $\delta$ or its core–core counterpart must be added. A core that is deformed by its neighbours also has a polarization energy that the frozen picture omits. These cases call for extra energy terms added to the point-charge repulsion with 12. At 0.23 nm the computed $\delta$ is far too small to bring the charge anywhere near 72.

**Relation to the real precursor**

The value 0.23 nm is a rough but realistic bond length for the gas-phase molecule, which is tetrahedral. In a reactor the molecule vibrates, and on the surface it exchanges chlorine for oxygen, so the assumption of an isolated, rigid tetrahedron breaks down. Lengthening all four bonds by 0.005 nm already lowers $E_{nn}$ by 250 eV. Most of that is balanced by the electronic energy, as the few-eV changes in the charge-12 column show for even larger displacements. The repulsion alone is therefore not a measure of stability. When ligands are exchanged, the total electron count changes with the atoms present, but with this ECP each hafnium still contributes 12 electrons and a core charge of 12.

The unrounded values are in the numerical output below.

## Computed values

```
electrons in shells n = 1 to 4: 60
explicit electrons on Hf: 12
electrons on four Cl: 68
all-electron count of HfCl4: 140
explicit electrons in HfCl4: 80
Hf charge read from ECP data: 12 e
Hf-Cl bond length (rough input): 0.230 nm
same bond length: 4.3464 bohr
Cl-Cl distance: 0.3756 nm
Hf-Cl repulsion, charge 12: 5108.7 eV
Cl-Cl repulsion: 6648.0 eV
total repulsion, charge 12: 11756.7 eV
total repulsion, charge 12: 432.051 hartree
total repulsion, charge 72: 37300.4 eV
total repulsion, charge 72: 1370.765 hartree
false energy from charge 72: 25543.7 eV
false energy from charge 72: 938.714 hartree
false outward breathing force: 111060 eV/nm
RHF energy relative to 0.23 nm, at 0.20 nm: charge 12 7.503 eV, charge 72 3839.1 eV
RHF energy relative to 0.23 nm, at 0.23 nm: charge 12 0.000 eV, charge 72 0.0 eV
RHF energy relative to 0.23 nm, at 0.26 nm: charge 12 1.680 eV, charge 72 -2945.7 eV
RHF total energy at 0.23 nm: -1885.23441 hartree
net charge seen at 5 nm, Hf charge 12: 0.00000 e
net charge seen at 5 nm, Hf charge 72: 60.00000 e
short-range ECP energy of Cl 1s function: 4.7e-15 eV
largest short-range ECP energy, Hf functions: 16983.4 eV
atom virial ratio -V/T, nonrelativistic: 2.000030
Hf core charge seen at Cl, nonrelativistic: 12.000007 e
Hf core charge seen at Cl, ZORA: 12.000029 e
core electrons beyond the Cl distance, ZORA: 3.36e-04
Hf atom charge seen at 1 nm, ZORA: 9.66e-08 e
neglected penetration at Cl nuclei, nonrelativistic: 3.13e-03 eV
neglected penetration at Cl nuclei, ZORA: 1.23e-02 eV
repulsion change for +0.005 nm bond: -250.1 eV
```
